# Hard-wall roughness and the mean confining force in a subband: test program

```python
"""
Result under test: for a bound state psi on z > 0 with a hard wall at z = 0,
    (hbar^2/2m) psi'(0)^2 = integral of V'(z) psi(z)^2 dz,
where V is the potential inside, m the mass normal to the wall, and the left
side is the roughness matrix element per unit wall displacement.
For two states j, i:
    (hbar^2/2m) psi_j'(0) psi_i'(0) = <j|V'|i> - (E_i - E_j) <j|d/dz|i>.
kin denotes hbar^2/2m. Model tests use hbar = m = 1; silicon uses eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros


def hard_wall_states(V, h, kin, count=1):
    """V is sampled at distances h, 2h, ... from the wall."""
    t = kin / h**2
    energy, vec = eigh_tridiagonal(2 * t + V, -t * np.ones(len(V) - 1),
                                   select='i', select_range=(0, count - 1))
    psi = vec.T / np.sqrt(h)
    return energy, psi * np.sign(psi[:, :1])


def wall_slope(psi, h):
    """Fourth-order one-sided derivative at the wall, where psi = 0."""
    return (4 * psi[..., 0] - 3 * psi[..., 1] + 4 * psi[..., 2] / 3
            - psi[..., 3] / 4) / h


def soft_wall_ground(V, h, kin, kin_out, top):
    """Flat barrier of energy top outside; V[0] is at the interface.
    Returns energy, density at the interface, probability outside."""
    energy = V[0]
    for _ in range(12):
        diag = 2 * kin / h**2 + V
        diag[0] = 2 * (np.sqrt(kin_out * (top - energy)) + kin / h) / h + V[0]
        off = -kin / h**2 * np.ones(len(V) - 1)
        off[0] *= np.sqrt(2)
        val, vec = eigh_tridiagonal(diag, off, select='i', select_range=(0, 0))
        energy = val[0]
    kappa = np.sqrt((top - energy) / kin_out)
    density = 2 * vec[0, 0]**2 / h
    tail = density / (2 * kappa)
    return energy, density / (1 + tail), tail / (1 + tail)


# ---- Anharmonic well: all pairs of the four lowest states ----
def well(z):
    return z + 0.3 * z**2 + 1.5 * np.exp(-(z - 2)**2)


h, kin = 0.002, 0.5
steps = h * np.arange(1, 6001)
E, psi = hard_wall_states(well(steps), h, kin, 4)
slopes = wall_slope(psi, h)
slope_form = kin * np.outer(slopes, slopes)
force = h * (psi * np.gradient(well(steps), h, edge_order=2)) @ psi.T
dpsi = np.gradient(np.pad(psi, ((0, 0), (1, 0))), h, axis=1)[:, 1:]
deriv = h * psi @ dpsi.T
pair_form = force - (E[None, :] - E[:, None]) * deriv
diag_error = np.max(np.abs(np.diag(slope_form) - np.diag(force)))
pair_error = np.max(np.abs(slope_form - pair_form))
assert diag_error < 5e-4 and pair_error < 5e-4
# Without the derivative term the relation must fail between subbands.
assert abs(slope_form[0, 1] - force[0, 1]) > 0.1

# ---- Displace the wall in the fixed potential ----
d = 0.01
E_plus = hard_wall_states(well(steps + d), h, kin)[0][0]
E_minus = hard_wall_states(well(steps - d), h, kin)[0][0]
wall_derivative = (E_plus - E_minus) / (2 * d)
assert abs(wall_derivative - slope_form[0, 0]) < 1e-3

# ---- Finite barrier, equal masses: step height times density ----
V_with_wall = well(np.append(0.0, steps))
barriers = [1e2, 1e3, 1e4]
barrier_form = []
for top in barriers:
    density = soft_wall_ground(V_with_wall, h, kin, kin, top)[1]
    barrier_form.append((top - V_with_wall[0]) * density)
barrier_error = np.abs(np.array(barrier_form) / slope_form[0, 0] - 1)
assert barrier_error[2] < 0.6 * barrier_error[1] and barrier_error[2] < 0.01

# ---- Corrugated hard wall z = amp*cos(q x), inside potential F*z ----
F, m_par, q, amp = 0.8, 0.5, 1.6, 0.01
s = (2 * F)**(1 / 3)
level = -ai_zeros(2)[0] * F / s


def splitting(k, E_mid):
    """Splitting of two degenerate waves from psi = 0 on the rough wall."""
    theta = 2 * np.pi * np.arange(32) / 32
    orders = np.arange(-3, 4)

    def secular(energy):
        M = np.empty((7, 7))
        for col, n in enumerate(orders):
            lateral = (k + n * q)**2 / (2 * m_par)
            ref = airy(-s * (E_mid - lateral) / F)
            g = airy(s * (amp * np.cos(theta) - (energy - lateral) / F))[0]
            g = g / np.hypot(ref[0], ref[1])
            M[:, col] = [np.mean(np.cos((m - n) * theta) * g) for m in orders]
        return np.linalg.det(M)

    low = brentq(secular, E_mid - 2 * amp, E_mid, xtol=1e-13)
    high = brentq(secular, E_mid, E_mid + 2 * amp, xtol=1e-13)
    return high - low


k_intra = q / 2
gap_intra = splitting(k_intra, level[0] + k_intra**2 / (2 * m_par)) / amp
k_inter = (q**2 + 2 * m_par * (level[1] - level[0])) / (2 * q)
gap_inter = splitting(k_inter, level[0] + k_inter**2 / (2 * m_par)) / amp
E_lin, psi_lin = hard_wall_states(F * steps, h, kin, 2)
slope_lin = wall_slope(psi_lin, h)
predict_intra = kin * slope_lin[0]**2
predict_inter = kin * slope_lin[0] * slope_lin[1]
naive_inter = h * np.sum(psi_lin[0] * F * psi_lin[1])
assert abs(gap_intra / predict_intra - 1) < 5e-3
assert abs(gap_inter / predict_inter - 1) < 5e-3
assert abs(naive_inter) < 1e-6

# ---- Silicon (100) inversion layer, rough typical parameters ----
kin0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
e2 = const.e / const.epsilon_0 * 1e9                         # eV nm
m_z, m_t, m_ox = 0.92, 0.19, 0.5
eps_si, eps_ox, offset = 11.7, 3.9, 3.1
N_s, N_d, N_A = 1e12, 5e11, 2e16                             # cm^-2, cm^-3
ns, nd = N_s * 1e-14, N_d * 1e-14                            # nm^-2
valleys, rough, T = 2, 0.3, 4.2
kz = kin0 / m_z
contrast = (eps_si - eps_ox) / (eps_si + eps_ox)
image_c = e2 * contrast / (16 * np.pi * eps_si)              # eV nm


def inversion(h, length, image=False, exchange=False):
    """Self-consistent single-subband state."""
    z = h * np.arange(1, int(round(length / h)) + 1)
    fixed = image_c / z if image else np.zeros_like(z)
    V = e2 / eps_si * (nd + ns / 2) * z
    for _ in range(300):
        energy, states = hard_wall_states(V + fixed, h, kz)
        rho = states[0]**2
        inside = cumulative_trapezoid(np.append(0, rho), dx=h, initial=0)
        field = e2 / eps_si * (nd + ns * (inside[-1] - inside))
        new = cumulative_trapezoid(field, dx=h, initial=0)[1:]
        if exchange:
            new = new - e2 / (4 * np.pi * eps_si) * np.cbrt(
                3 * ns * rho / (np.pi * valleys))
        change = np.max(np.abs(new - V))
        if change < 1e-9:
            return z, V, energy[0], states[0]
        V = V + 0.5 * (new - V)
    raise RuntimeError("self-consistency not reached")


hs = 0.01
z, VH, E0, psi0 = inversion(hs, 60)
slope0 = wall_slope(psi0, hs)
element = kz * slope0**2
charge_force = e2 / eps_si * (nd + ns / 2)
assert abs(element / charge_force - 1) < 2e-4
mean_z = hs * np.sum(z * psi0**2)
_, _, E0_coarse, psi_coarse = inversion(0.02, 45)
element_coarse = kz * wall_slope(psi_coarse, 0.02)**2
assert abs(element_coarse / element - 1) < 1e-3

# Local exchange must leave the element unchanged.
_, _, E0_x, psi_x = inversion(hs, 60, exchange=True)
element_x = kz * wall_slope(psi_x, hs)**2
assert abs(element_x / charge_force - 1) < 5e-4
assert abs(E0_x - E0) > 1e-3

# Image potential: identity with a 1/z term, then image moving with the wall.
_, VH_im, E0_im, psi_im = inversion(hs, 60, image=True)
element_im = kz * wall_slope(psi_im, hs)**2
w = psi_im**2 / z**2
w_wall = 4 * w[0] - 6 * w[1] + 4 * w[2] - w[3]
image_force = -image_c * hs * (np.sum(w) + w_wall / 2)
hartree_im = hs * np.sum(np.gradient(VH_im, hs) * psi_im**2)
assert abs(element_im / (hartree_im + image_force) - 1) < 1e-3


def one_sided(energies, step):
    return (-3 * energies[0] + 4 * energies[1] - energies[2]) / (2 * step)


shifts = [0, 5, 10]
E_move = [hard_wall_states(VH_im[k:] + image_c / z[:len(z) - k], hs, kz)[0][0]
          for k in shifts]
element_move = one_sided(E_move, 5 * hs)
assert abs(element_move / charge_force - 1) < 2e-3

# Oxide penetration in the frozen Hartree potential.
V_full = np.append(0.0, VH)
soft = [soft_wall_ground(V_full[k:], hs, kz, kin0 / m_ox, offset)
        for k in shifts]
element_soft = one_sided([x[0] for x in soft], 5 * hs)

# Uniform displacement by the roughness height, beyond first order.
k_rough = int(round(rough / hs))
shift_full = hard_wall_states(VH[k_rough:], hs, kz)[0][0] - E0

# Static screening at q = 2 k_F with the interface's image charges.
dos = valleys * m_t / (2 * np.pi * kin0)                     # eV^-1 nm^-2
E_F = ns / dos
k_F = np.sqrt(2 * np.pi * ns / valleys)
zc = z[4::5]
rho_c = psi0[4::5]**2
rho_c = rho_c / np.sum(rho_c)
kernel = (np.exp(-2 * k_F * np.abs(zc[:, None] - zc[None, :]))
          + contrast * np.exp(-2 * k_F * (zc[:, None] + zc[None, :])))
screen = 1 + dos * e2 / (4 * eps_si * k_F) * (rho_c @ kernel @ rho_c)

# Higher subbands in the frozen potential, both valley groups.
ladder = hard_wall_states(VH, hs, kz, 25)[0]
ladder_side = hard_wall_states(VH, hs, kin0 / m_t, 25)[0]
all_levels = np.concatenate([ladder, ladder_side])
dos_side = 4 * np.sqrt(m_t * m_z) / (2 * np.pi * kin0)
all_dos = np.concatenate([np.full(25, dos), np.full(25, dos_side)])
assert E_F < min(ladder[1], ladder_side[0]) - E0


def excited_fraction(temp):
    kT = const.k * temp / const.e

    def populations(mu):
        return all_dos * kT * np.logaddexp(0, (mu - all_levels) / kT)

    mu = brentq(lambda x: np.sum(populations(x)) - ns, E0 - 1, E0 + 0.5)
    return np.sum(populations(mu)[1:]) / ns


cold, warm = excited_fraction(T), excited_fraction(300.0)
oxide_field = e2 / eps_ox * (nd + ns) * 10                   # MV/cm
curvature = N_A * mean_z * 1e-7 / (N_d + N_s / 2)

print("MODEL WELL (hbar = m = 1), V = z + 0.3 z^2 + 1.5 exp(-(z-2)^2)")
for n in range(4):
    print(f"state {n}: E {E[n]:.4f}, slope form {slope_form[n, n]:.5f},"
          f" mean force {force[n, n]:.5f} a.u.")
print(f"pair 0,1: slope product form {slope_form[0, 1]:.5f} a.u.")
print(f"pair 0,1: <0|V'|1> {force[0, 1]:.5f} a.u.")
print(f"pair 0,1: with derivative term {pair_form[0, 1]:.5f} a.u.")
print(f"largest error over all pairs: {pair_error:.1e} a.u.")
print(f"dE0/d(wall position): {wall_derivative:.5f} a.u.")
for top, val in zip(barriers, barrier_form):
    print(f"barrier {top:.0f}: step times density {val:.5f} a.u.")
print(f"CORRUGATED WALL: F {F}, m_par {m_par}, q {q}, amp {amp} a.u.")
print(f"same subband: splitting/amp {gap_intra:.5f},"
      f" predicted {predict_intra:.5f} a.u.")
print(f"subbands 0,1: splitting/amp {gap_inter:.5f},"
      f" predicted {predict_inter:.5f} a.u.")
print(f"subbands 0,1: |<0|V'|1>| {abs(naive_inter):.1e} a.u.")
print("SILICON INVERSION LAYER (rough typical parameters)")
print(f"N_s {N_s:.1e}, N_depl {N_d:.1e} cm^-2; N_A {N_A:.1e} cm^-3")
print(f"masses: normal {m_z}, in-plane {m_t}, oxide {m_ox} m_e")
print(f"permittivities {eps_si}, {eps_ox}; barrier {offset} eV")
print(f"hbar^2/2m normal: {kz * 1e3:.3f} meV nm^2")
print(f"E0: {E0 * 1e3:.3f} meV; mean distance: {mean_z:.3f} nm")
print(f"squared wall slope: {slope0**2:.5f} nm^-3")
print(f"element from slope: {element * 1e3:.4f} meV/nm")
print(f"force from charges: {charge_force * 1e3:.4f} meV/nm")
print(f"same force as a field: {charge_force * 10:.4f} MV/cm")
print(f"mesh 0.02->0.01, box 45->60 nm: element shift"
      f" {(element - element_coarse) * 1e3:.1e} meV/nm")
print(f"same change: E0 shift {(E0 - E0_coarse) * 1e3:.1e} meV")
print(f"roughness {rough} nm: linear energy {element * rough * 1e3:.3f} meV")
print(f"uniform shift by {rough} nm, full: {shift_full * 1e3:.3f} meV")
print(f"Fermi energy: {E_F * 1e3:.3f} meV; k_F: {k_F:.4f} nm^-1")
print(f"static screening divisor at 2k_F: {screen:.3f}")
print(f"local exchange: element {element_x * 1e3:.4f} meV/nm,"
      f" E0 {E0_x * 1e3:.3f} meV")
print(f"image included: slope form {element_im * 1e3:.4f} meV/nm")
print(f"image mean force: {image_force * 1e3:.4f} meV/nm")
print(f"image moving with wall: {element_move * 1e3:.4f} meV/nm")
print(f"finite oxide barrier: dE/dshift {element_soft * 1e3:.4f} meV/nm")
print(f"finite barrier: E0 {soft[0][0] * 1e3:.3f} meV,"
      f" probability in oxide {soft[0][2]:.1e}")
print(f"depletion curvature lowers force by {curvature * 100:.2f} %")
print(f"E1-E0: {(ladder[1] - E0) * 1e3:.2f} meV;"
      f" other valleys: {(ladder_side[0] - E0) * 1e3:.2f} meV")
print(f"fraction in higher subbands at {T} K: {cold:.1e}")
print(f"same at 300 K, frozen potential: {warm:.3f}")
print(f"oxide field: {oxide_field:.3f} MV/cm")
print("finished without a failed check")
```

Printed output:

```
MODEL WELL (hbar = m = 1), V = z + 0.3 z^2 + 1.5 exp(-(z-2)^2)
state 0: E 2.8697, slope form 2.38222, mean force 2.38221 a.u.
state 1: E 5.5165, slope form 2.18181, mean force 2.18179 a.u.
state 2: E 7.2378, slope form 2.00855, mean force 2.00853 a.u.
state 3: E 8.9979, slope form 2.42739, mean force 2.42736 a.u.
pair 0,1: slope product form 2.27981 a.u.
pair 0,1: <0|V'|1> -0.26652 a.u.
pair 0,1: with derivative term 2.27980 a.u.
largest error over all pairs: 4.1e-05 a.u.
dE0/d(wall position): 2.38220 a.u.
barrier 100: step times density 2.29805 a.u.
barrier 1000: step times density 2.35638 a.u.
barrier 10000: step times density 2.37409 a.u.
CORRUGATED WALL: F 0.8, m_par 0.5, q 1.6, amp 0.01 a.u.
same subband: splitting/amp 0.79993, predicted 0.80000 a.u.
subbands 0,1: splitting/amp 0.79995, predicted 0.80000 a.u.
subbands 0,1: |<0|V'|1>| 1.7e-17 a.u.
SILICON INVERSION LAYER (rough typical parameters)
N_s 1.0e+12, N_depl 5.0e+11 cm^-2; N_A 2.0e+16 cm^-3
masses: normal 0.92, in-plane 0.19, oxide 0.5 m_e
permittivities 11.7, 3.9; barrier 3.1 eV
hbar^2/2m normal: 41.413 meV nm^2
E0: 58.794 meV; mean distance: 2.274 nm
squared wall slope: 0.37347 nm^-3
element from slope: 15.4663 meV/nm
force from charges: 15.4659 meV/nm
same force as a field: 0.1547 MV/cm
mesh 0.02->0.01, box 45->60 nm: element shift -1.1e-03 meV/nm
same change: E0 shift 6.8e-04 meV
roughness 0.3 nm: linear energy 4.640 meV
uniform shift by 0.3 nm, full: 4.402 meV
Fermi energy: 6.300 meV; k_F: 0.1772 nm^-1
static screening divisor at 2k_F: 3.776
local exchange: element 15.4662 meV/nm, E0 45.117 meV
image included: slope form 8.7540 meV/nm
image mean force: -6.7122 meV/nm
image moving with wall: 15.4654 meV/nm
finite oxide barrier: dE/dshift 15.9243 meV/nm
finite barrier: E0 57.448 meV, probability in oxide 2.2e-04
depletion curvature lowers force by 0.45 %
E1-E0: 28.15 meV; other valleys: 27.29 meV
fraction in higher subbands at 4.2 K: 1.7e-26
same at 300 K, frozen potential: 0.731
oxide field: 0.696 MV/cm
finished without a failed check
```
